# Why does an overheated implanted-silicon bolometer get current jumps only below a certain bath temperature?

> I model the doped layer of an implanted silicon bolometer as an electron system at temperature $T_e$, coupled to phonons at the bath temperature $T_{ph}$. At a fixed voltage $V$ the steady state obeys
>
> $$\frac{V^2}{R(T_e)}=\Gamma\Omega\,(T_e^{\beta}-T_{ph}^{\beta}),\qquad R(T_e)=R_0\exp\left[(T_0/T_e)^{\gamma}\right],$$
>
> where $\Omega$ is the volume of the layer and $\Gamma$ the electron–phonon coupling constant. My assumed parameters are $T_0=$ 30 K, $\gamma=$ 0.5 and $\beta=$ 5 or 6. At which bath temperature does the I–V curve become S-shaped? Do I get jumps at 0.08 K and at 0.13 K? I would like to see the threshold derived in two ways, so that one checks the other.

## Short answer

The I–V curve is S-shaped if and only if

$$\boxed{\,T_{ph}<T_c=T_0\left(1+\frac{\beta}{\gamma}\right)^{-\left(\frac1\gamma+\frac1\beta\right)}\,}$$

With your parameters $T_c$ is 0.153 K for $\beta=5$ and 0.116 K for $\beta=6$. At 0.08 K both exponents give jumps. At 0.13 K, $\beta=5$ gives them and $\beta=6$ does not.

**Conventions.** All of $\Gamma,\Omega,R_0,T_0,\beta,\gamma,T_{ph}$ are positive, and $V>0$, so $T_e>T_{ph}$. "S-shaped" means that over some range of voltage there are three steady currents for each voltage, with $I$ plotted upwards and $V$ to the right.

Each steady current belongs to one electron temperature. Indeed, with $V=IR$ the balance reads

$$I^2=\frac{\Gamma\Omega\,(T_e^\beta-T_{ph}^\beta)}{R(T_e)},$$

and both $T_e^\beta-T_{ph}^\beta$ and $1/R(T_e)$ grow with $T_e$. So $I$ rises strictly with $T_e$, and counting currents at a given voltage is the same as counting electron temperatures.

## Derivation 1: turning points of the steady-state curve

This route uses the static balance alone. It treats $T_e$ as the parameter along the curve and asks whether $V$ ever decreases as $T_e$ increases.

**Step 1: scale the balance.** Put $x=T_e/T_0$, $p=T_{ph}/T_0$ and

$$v(x)=\frac{V^2}{\Gamma\Omega R_0T_0^\beta}=e^{x^{-\gamma}}(x^\beta-p^\beta),\qquad x>p .$$

The exponential falls with $x$ and the bracket rises, so the product need not be monotonic.

**Step 2: differentiate.**

$$\frac{dv}{dx}=e^{x^{-\gamma}}\left[\beta x^{\beta-1}-\gamma x^{-\gamma-1}(x^\beta-p^\beta)\right].$$

Taking out $\gamma x^{-\gamma-1}$ gives

$$\frac{dv}{dx}=\gamma x^{-\gamma-1}e^{x^{-\gamma}}\left[p^\beta-g(x)\right],\qquad g(x)=x^\beta-\frac{\beta}{\gamma}x^{\beta+\gamma}.$$

The prefactor is positive. The slope therefore has the sign of $p^\beta-g(x)$, and the bath temperature enters this sign through the constant $p^\beta$ alone.

**Step 3: find the maximum of $g$.** From

$$g'(x)=\beta x^{\beta-1}\left[1-\left(1+\frac\beta\gamma\right)x^\gamma\right]$$

it follows that $g$ rises from zero at $x=0$ to a single maximum at

$$x_m=\left(1+\frac\beta\gamma\right)^{-1/\gamma}$$

and then falls without bound. At the maximum $x_m^\gamma=1/(1+\beta/\gamma)$, so

$$g(x_m)=x_m^\beta\left[1-\frac{\beta/\gamma}{1+\beta/\gamma}\right]=\frac{x_m^\beta}{1+\beta/\gamma}=\left(1+\frac\beta\gamma\right)^{-\left(\frac\beta\gamma+1\right)}.$$

**Step 4: compare with the bath.** There are two cases.

- If $p^\beta<g(x_m)$, the equation $g(x)=p^\beta$ has two roots $x_1<x_m<x_2$. Both exceed $p$, because $g(x)<x^\beta$ for $x>0$. Hence $v$ rises from zero up to $x_1$, falls between $x_1$ and $x_2$, and rises without bound beyond $x_2$. Each voltage between the minimum and the maximum belongs to three temperatures. The curve is S-shaped.
- If $p^\beta\ge g(x_m)$, the slope is positive except possibly at the single point $x_m$. Then $v$ increases strictly, and each voltage has one temperature and one current.

The threshold is $p^\beta=g(x_m)$. Taking the power $1/\beta$ gives

$$\frac{T_c}{T_0}=\left(1+\frac\beta\gamma\right)^{-\left(\frac1\gamma+\frac1\beta\right)} .$$

## Derivation 2: thermal runaway at fixed voltage

This route follows a small temperature fluctuation in time. It asks whether some steady state is unstable, and then shows that an unstable state must have two neighbours at the same voltage.

**Step 1: write the heat flow.** Let the electrons have a heat capacity $C(T_e)>0$, and hold $V$ fixed:

$$C\frac{dT_e}{dt}=N(T_e),\qquad N(T_e)=\frac{V^2}{R(T_e)}-\Gamma\Omega\,(T_e^\beta-T_{ph}^\beta).$$

Steady states are the zeros of $N$.

**Step 2: linearise.** Since $d(1/R)/dT_e=\gamma(T_0/T_e)^\gamma/(T_eR)$, a small rise in temperature increases the Joule heating by

$$\frac{V^2}{R}\,\frac{\gamma}{T_e}\left(\frac{T_0}{T_e}\right)^\gamma=\Gamma\Omega\,(T_e^\beta-T_{ph}^\beta)\,\frac{\gamma}{T_e}\left(\frac{T_0}{T_e}\right)^\gamma$$

per kelvin, where the steady balance was used to remove $V$. The loss increases by $G=\beta\Gamma\Omega T_e^{\beta-1}$ per kelvin. The ratio of the two is the loop gain

$$L=\frac\gamma\beta\left(\frac{T_0}{T_e}\right)^\gamma\left[1-\left(\frac{T_{ph}}{T_e}\right)^\beta\right],$$

and a deviation $\delta$ from the steady state obeys

$$C\,\frac{d\delta}{dt}=G\,(L-1)\,\delta .$$

It grows for $L>1$ and decays for $L<1$.

**Step 3: find the largest gain.** Each $T_e>T_{ph}$ is a steady state for one positive voltage, so all of them have to be searched. Put $y=(T_{ph}/T_e)^\beta$, which runs between 0 and 1. Then

$$L=\frac\gamma\beta\left(\frac{T_0}{T_{ph}}\right)^\gamma y^{\gamma/\beta}(1-y).$$

The derivative of $y^{\gamma/\beta}(1-y)$ is

$$y^{\gamma/\beta-1}\left[\frac\gamma\beta-\left(1+\frac\gamma\beta\right)y\right],$$

so $L$ rises from zero to a single maximum at $y_m=1/(1+\beta/\gamma)$ and falls back to zero. Inserting $1-y_m=(\beta/\gamma)\,y_m$ gives

$$L_{max}=\left(\frac{T_0}{T_{ph}}\right)^\gamma\left(1+\frac\beta\gamma\right)^{-\left(1+\frac\gamma\beta\right)}=\left(\frac{T_c}{T_{ph}}\right)^\gamma,$$

with the same $T_c$ as before. An unstable steady state exists if and only if $T_{ph}<T_c$.

**Step 4: from instability to three currents.** At fixed $V$, $N$ is positive at $T_e=T_{ph}$, where the loss vanishes. It is negative at high $T_e$, where the heating stays below $V^2/R_0$ while the loss grows without bound.

- Suppose $L_{max}>1$. The temperatures with $L>1$ form one band, because $L$ has a single maximum. Choose a voltage that has a steady state in this band, leaving out the at most two voltages that have a steady state on a band edge. At the unstable state $N$ crosses zero upwards. The signs of $N$ at the two ends then require a downward crossing on each side. A second upward crossing would need a downward one between the two, inside the band, where every crossing is upward. So there are three steady states. All three crossings have nonzero slope, so they survive a small change of $V$, and the three currents exist over a range of voltage.
- Suppose $L_{max}<1$. Every zero of $N$ is a downward crossing. Two successive downward crossings are impossible, so each voltage has one current.

This reproduces the criterion on both sides of $T_c$.

**Cross-check.** Setting $L=1$ and multiplying by $(\beta/\gamma)\,x^{\beta+\gamma}$ gives $x^\beta-p^\beta=(\beta/\gamma)\,x^{\beta+\gamma}$, which is $g(x)=p^\beta$. The edges of the unstable band are thus the turning points of derivation 1.

## Numbers

At vanishing bias $T_e=T_{ph}$, and $R$ falls with temperature. The condition $T_{ph}<T_c$ can therefore be stated as a condition on the zero-bias resistance:

$$\frac{R(T_{ph})}{R_0}>\frac{R(T_c)}{R_0}=\exp\left[\left(1+\frac\beta\gamma\right)^{1+\frac\gamma\beta}\right].$$

The right-hand side does not contain $T_0$.

| $\gamma$ | $\beta$ | $T_c/T_0$ | $R(T_c)/R_0$ |
|---|---|---|---|
| 1/2 | 5 | 0.00512 | 1.18 × 10⁶ |
| 1/2 | 6 | 0.00386 | 9.80 × 10⁶ |
| 1 | 5 | 0.116 | 5360 |
| 1 | 6 | 0.103 | 1.60 × 10⁴ |

Now take your model with $\beta=6$ and a bath at 0.08 K. The largest loop gain is 1.20, which exceeds 1. Solving $L=1$ gives the turning points $T_1=$ 0.0968 K and $T_2=$ 0.207 K. Call the corresponding voltages $V_1$ and $V_2$. The balance gives

$$\frac{V_1}{V_2}=\left[\frac{R(T_1)\,(T_1^\beta-T_{ph}^\beta)}{R(T_2)\,(T_2^\beta-T_{ph}^\beta)}\right]^{1/2},$$

which is 1.37.

- **Sweeping up slowly.** The electrons follow the cold branch until $V_1$. Just above $V_1$ the one remaining steady state is hot, and $N>0$ at all lower temperatures, so $T_e$ climbs to it. At $V_1$ the hot solution of the balance is 0.411 K. The current jumps up by the factor $R(T_1)/R(T_{hot})=$ 8630.
- **Sweeping down slowly.** The electrons stay on the hot branch until $V_2$ and then fall to the cold solution at 0.0836 K. The current drops by the factor $R(T_{cold})/R(T_2)=$ 1000.

Between $V_2$ and $V_1$ the state depends on the direction of the sweep. These ratios do not depend on $\Gamma$, $\Omega$ or $R_0$, which cancel.

## What each route assumes

**Both routes** assume:

- one uniform electron temperature in the layer;
- a resistance that depends on $T_e$ alone, with no separate dependence on the electric field;
- phonons that stay at the bath temperature under load;
- the stated power law for the heat loss and the stated exponential for $R$ over the whole range of $T_e$ considered.

**Derivation 1** adds nothing to this list. It needs neither a heat capacity nor an equation of motion. It also settles the borderline $T_{ph}=T_c$, where the curve is still single-valued. It does not say which of the three states is stable, so by itself it proves an S-shaped curve and not a jump.

**Derivation 2** adds an equation of motion: a positive heat capacity, a resistance that follows $T_e$ without delay, and a voltage across the layer itself that stays constant during the fluctuation, with no series resistor. The size of $C$ sets how fast a deviation grows or decays and drops out of the threshold. In return, this route shows that the middle branch is unstable and the outer two are stable, which turns the S-shape into jumps. At $T_{ph}=T_c$ the linear term vanishes at one temperature, and the linearised argument leaves that case to derivation 1.